# Opening angle after equal-mass collisions, with and without internal excitation

## First half: the angle from the conservation laws

### The situation

An ion enters a solid and strikes an atom of its own kind. The atom was at rest; after the encounter both particles move, and their paths form a fork. The details of the fork depend on how nearly head-on the encounter was. A glancing blow barely turns the ion and gives the atom a little energy. A closer one can turn the ion strongly and gives the atom more energy; a head-on elastic one gives it all.

The angle between the two branches behaves more simply. If no kinetic energy is lost, it is a right angle for every oblique encounter, whatever the force between the particles. If the encounter also excites electrons, so that some kinetic energy becomes internal energy, the angle is smaller. We want to know why, by how much, and under what conditions the angle can tell us the energy absorbed.

### What is assumed

Both particles have mass $m$. The projectile arrives with velocity $\mathbf v_0$ and kinetic energy

$$E_0=\tfrac12 m v_0^2 .$$

The target is free and at rest. Long after the encounter, when the particles no longer exert forces on each other, the projectile has velocity $\mathbf v_1$ and energy $E_1$, and the target has velocity $\mathbf v_2$ and energy $E_2$. The angle between $\mathbf v_1$ and $\mathbf v_2$ is called $\psi$, the opening angle. It is measured in the laboratory, where the target was at rest.

The kinetic energy turned into internal excitation is $Q$. It may sit in either particle or be divided between them; the argument needs the total alone. With this sign convention, $Q=0$ is an elastic collision, $Q>0$ is a collision that absorbs kinetic energy, and $Q<0$ is one in which a particle that was already excited releases energy into the motion.

Three further assumptions enter. Speeds are far below the speed of light, so Newtonian expressions hold. The masses remain equal, which neglects the tiny mass $Q/c^2$ of the excitation energy. No third body takes up momentum: neighbouring atoms and emitted electrons are left out. The second half asks what happens when these assumptions fail.

### Momentum

Momentum conservation reads

$$m\mathbf v_0=m\mathbf v_1+m\mathbf v_2 .$$

The common mass cancels:

$$\mathbf v_0=\mathbf v_1+\mathbf v_2. \tag{1}$$

The three velocities therefore form a triangle and lie in one plane. This step already uses the equality of the masses; with different masses, momenta rather than velocities would form the triangle.

To bring in the angle, take the scalar product of each side of (1) with itself:

$$v_0^2=(\mathbf v_1+\mathbf v_2)\cdot(\mathbf v_1+\mathbf v_2)
=v_1^2+v_2^2+2\,\mathbf v_1\cdot\mathbf v_2. \tag{2}$$

The last term contains the opening angle, because $\mathbf v_1\cdot\mathbf v_2=v_1v_2\cos\psi$.

### Energy

The initial kinetic energy is divided among the two final kinetic energies and the excitation:

$$\tfrac12mv_0^2=\tfrac12mv_1^2+\tfrac12mv_2^2+Q .$$

Multiplying by $2/m$ gives

$$v_0^2=v_1^2+v_2^2+\frac{2Q}{m}. \tag{3}$$

Equations (2) and (3) have the same left side and share the terms $v_1^2+v_2^2$. Subtracting (3) from (2) leaves

$$0=2\,\mathbf v_1\cdot\mathbf v_2-\frac{2Q}{m},$$

and therefore

$$m\,\mathbf v_1\cdot\mathbf v_2=Q. \tag{4}$$

This is the central result. The scalar product of the final velocities, multiplied by the mass, is the energy absorbed. The force law has dropped out. It decides which final velocities occur, but every possible pair must obey (4).

### The elastic right angle

For $Q=0$, equation (4) becomes

$$\mathbf v_1\cdot\mathbf v_2=0 .$$

If both final velocities are different from zero, they are perpendicular. This is the meaning of "oblique" here: the encounter leaves both particles moving.

The exception is the head-on elastic collision. The projectile stops and the target leaves with velocity $\mathbf v_0$. Equation (4) is satisfied because one factor is zero, but a particle at rest has no direction of motion, so $\psi$ is undefined. The same is true of a complete miss, in which the target stays at rest.

The velocity triangle shows the result in another way. For $Q=0$, equation (3) is Pythagoras' relation, with $v_0$ as the longest side. The triangle is right-angled where the tip of $\mathbf v_1$ meets the tail of $\mathbf v_2$.

### Absorption closes the angle

Now let $Q>0$. Neither final velocity can vanish, since the left side of (4) would then be zero. The angle is therefore always defined. To write it in terms of energies, use

$$v_1=\sqrt{\frac{2E_1}{m}},\qquad v_2=\sqrt{\frac{2E_2}{m}},$$

so that

$$m v_1v_2=m\,\frac{2\sqrt{E_1E_2}}{m}=2\sqrt{E_1E_2}.$$

Equation (4) then becomes

$$\cos\psi=\frac{Q}{2\sqrt{E_1E_2}}. \tag{5}$$

The right side is positive, so $\psi<90^\circ$. For $Q<0$ it is negative, and an oblique collision with two moving products has $\psi>90^\circ$. Within the stated assumptions, the sign of $Q$ decides on which side of the right angle the fork lies.

The physical reason is a competition between two demands. Momentum conservation fixes the vector sum of the final velocities. Energy absorption reduces the sum of their squares. Two vectors with a given sum have a smaller sum of squares if the difference between them is shorter, because their opposite parts, along the beam or across it, cancel in the sum but not in the squares. Equation (2) shows what this does to the scalar product: with $v_0^2$ fixed, lowering $v_1^2+v_2^2$ must raise $\mathbf v_1\cdot\mathbf v_2$.

### The largest possible angle

Equation (5) contains both final energies. For a given $Q$ their sum is fixed,

$$E_1+E_2=E_0-Q,$$

but their division is not. Since a square cannot be negative,

$$0\le\left(\sqrt{E_1}-\sqrt{E_2}\right)^2=E_1+E_2-2\sqrt{E_1E_2},$$

which gives

$$2\sqrt{E_1E_2}\le E_0-Q.$$

The denominator in (5) is thus largest when $E_1=E_2$. For $Q>0$ the cosine is then smallest and the angle largest:

$$\cos\psi_{\max}=\frac{Q}{E_0-Q}. \tag{6}$$

Any unequal division of the energy, at the same $Q$, gives a smaller opening angle. In the elastic case the division has no influence, because the numerator of (5) is zero.

### The view from the centre of mass

To find how the angle changes from glancing to head-on encounters, we use the frame that moves with the centre of mass. For equal masses with one initially at rest, its velocity is

$$\mathbf V=\frac{m\mathbf v_0+m\,\mathbf 0}{2m}=\frac{\mathbf v_0}{2}.$$

In this frame the total momentum is zero, so the final velocities are opposite. Call them $\mathbf w$ and $-\mathbf w$. Back in the laboratory,

$$\mathbf v_1=\mathbf V+\mathbf w,\qquad \mathbf v_2=\mathbf V-\mathbf w.$$

The length of $\mathbf w$ follows from the energy. The cross terms $\pm2\mathbf V\cdot\mathbf w$ cancel in the sum of squares:

$$E_1+E_2=\tfrac12m\left(2V^2+2w^2\right)=mV^2+mw^2.$$

This must equal $E_0-Q$. With $mV^2=mv_0^2/4=E_0/2$,

$$mw^2=E_0-Q-\frac{E_0}{2}=\frac{E_0}{2}-Q
=\frac{E_0}{2}\left(1-\frac{2Q}{E_0}\right).$$

Since $E_0/2=mv_0^2/4$, division by $m$ and a square root give

$$w=\frac{v_0}{2}f,\qquad f=\sqrt{1-\frac{2Q}{E_0}}. \tag{7}$$

The number $f$ is the factor by which excitation reduces the speeds in the centre-of-mass frame. It must be real, so

$$Q\le\frac{E_0}{2}.$$

The other half of the initial energy belongs to the motion of the centre of mass. Momentum conservation keeps that motion unchanged, and its energy is not available for excitation.

Let $\mathbf e$ be the unit vector along the beam and $\mathbf n$ the unit vector along $\mathbf w$. The angle between them is the centre-of-mass scattering angle $\theta$, from $0$ to $180^\circ$. Then

$$\mathbf v_1=\frac{v_0}{2}(\mathbf e+f\mathbf n),\qquad
\mathbf v_2=\frac{v_0}{2}(\mathbf e-f\mathbf n). \tag{8}$$

### The angle as a function of the scattering angle

The scalar and vector products of two vectors contain the cosine and sine of the angle between them. Their ratio gives the tangent without the individual speeds. From (8), using $\mathbf e\cdot\mathbf e=\mathbf n\cdot\mathbf n=1$,

$$\mathbf v_1\cdot\mathbf v_2=\frac{v_0^2}{4}(1-f^2)
=\frac{v_0^2}{4}\,\frac{2Q}{E_0}=\frac{v_0^2Q}{2E_0}.$$

Because $E_0=mv_0^2/2$, this equals $Q/m$, in agreement with (4). For the vector product, the terms $\mathbf e\times\mathbf e$ and $\mathbf n\times\mathbf n$ vanish:

$$(\mathbf e+f\mathbf n)\times(\mathbf e-f\mathbf n)
=-f\,\mathbf e\times\mathbf n+f\,\mathbf n\times\mathbf e
=-2f\,\mathbf e\times\mathbf n.$$

Its magnitude is $2f\sin\theta$, so

$$|\mathbf v_1\times\mathbf v_2|=\frac{v_0^2}{4}\,2f\sin\theta=\frac{v_0^2}{2}f\sin\theta.$$

Dividing this by the scalar product gives, for $Q>0$,

$$\tan\psi=\frac{fE_0\sin\theta}{Q}. \tag{9}$$

At fixed $\theta$ between $0$ and $180^\circ$, raising $Q$ lowers $f$ and raises the denominator. Both changes reduce $\psi$. At the upper limit $Q=E_0/2$ we have $f=0$, and the particles leave together with velocity $\mathbf v_0/2$.

At fixed $Q$ below this limit, the angle is largest at $\theta=90^\circ$. There $\mathbf e\cdot\mathbf n=0$, so the two speeds in (8) are equal, in agreement with (6). Towards $\theta=0$ or $180^\circ$ the angle falls to zero.

This differs from the elastic case, where the right angle persists arbitrarily close to both ends. The slow particle explains the difference. For small $\theta$ the slow particle is the target, and (8) gives its components

$$v_{2,\parallel}=\frac{v_0}{2}(1-f\cos\theta),\qquad
|v_{2,\perp}|=\frac{v_0}{2}f\sin\theta .$$

When $f=1$, the forward component is proportional to $1-\cos\theta$, which vanishes faster than $\sin\theta$. The target creeps away at right angles to the beam. When $f<1$, a forward component $v_0(1-f)/2$ remains while the sideways component disappears. The target is then pushed forward.

### Small energy loss

Let the deficit be $\delta=90^\circ-\psi$. Since $\tan\delta=1/\tan\psi$, equation (9) gives

$$\tan\delta=\frac{Q}{fE_0\sin\theta}.$$

If $Q$ is much smaller than $E_0\sin\theta$, then $f$ is close to one and $\tan\delta$ is close to $\delta$ in radians. Hence

$$\delta\simeq\frac{Q}{E_0\sin\theta}. \tag{10}$$

The deficit is of first order in the fraction of energy lost. The condition involves $\sin\theta$ as well as $Q/E_0$: for any fixed positive $Q$, the approximation fails sufficiently near a collinear encounter.

## Second half: measuring the loss, and the limits of the model

### Symbols and results carried over

A projectile of mass $m$, velocity $\mathbf v_0$ and energy $E_0$ hits a free particle of equal mass at rest. The final velocities are $\mathbf v_1,\mathbf v_2$, the final energies $E_1,E_2$, and the angle between the velocities is $\psi$. The energy absorbed is $Q$, and $\theta$ is the scattering angle in the centre-of-mass frame. The first half showed that

$$m\mathbf v_1\cdot\mathbf v_2=Q,\qquad
\cos\psi=\frac{Q}{2\sqrt{E_1E_2}},\qquad
\tan\psi=\frac{fE_0\sin\theta}{Q},$$

with $f=\sqrt{1-2Q/E_0}$. The tangent formula is for $Q>0$. For small loss the deficit from a right angle is approximately $Q/(E_0\sin\theta)$ radians.

### An example with round parameters

Take $E_0=10$ keV, $Q=200$ eV and a mass of 28 u. The kinematic result does not depend on the mass, as long as the two masses are equal. The largest loss allowed is $E_0/2=5000$ eV, so the chosen value is well below the limit. The velocity factor is

$$f=\sqrt{1-\frac{400}{10000}}=0.9798.$$

At $\theta=90^\circ$ the particles share the remaining energy equally:

$$E_1=E_2=\frac{10000-200}{2}=4900\ \text{eV}.$$

Therefore

$$\cos\psi=\frac{200}{2\times4900}=0.02041,\qquad \psi=88.83^\circ .$$

The deficit is $1.17^\circ$. The small-loss estimate is $200/10000=0.02$ radian, or $1.15^\circ$. At equal sharing, a loss of two per cent of the beam energy thus closes the fork by little more than one degree.

With $Q$ held at 200 eV, other scattering angles give:

| $\theta$ (deg) | $E_1$ (eV) | $E_2$ (eV) | $\psi$ (deg) |
|---:|---:|---:|---:|
| 150 | 657 | 9143 | 87.66 |
| 90 | 4900 | 4900 | 88.83 |
| 30 | 9143 | 657 | 87.66 |
| 10 | 9725 | 75 | 83.30 |
| 1 | 9798 | 1.8 | 40.53 |

The rows for $30^\circ$ and $150^\circ$ have the same opening angle because their sines are equal; the two particles have exchanged energies. The last row shows the closing of the fork near a collinear encounter. It is a kinematic comparison at fixed $Q$. Whether so gentle a deflection can excite 200 eV is a question about the interaction, which the conservation laws do not answer.

### Finding the loss from two directions

The energy loss can be found without measuring either final energy. Let $\phi_1$ and $\phi_2$ be the laboratory angles of the two particles from the beam, taken as positive on opposite sides. Then $\psi=\phi_1+\phi_2$. With momenta $p_0,p_1,p_2$, conservation across and along the beam gives

$$p_1\sin\phi_1=p_2\sin\phi_2,\qquad
p_1\cos\phi_1+p_2\cos\phi_2=p_0.$$

The first equation gives $p_2=p_1\sin\phi_1/\sin\phi_2$. Substitution in the second gives

$$p_1\,\frac{\cos\phi_1\sin\phi_2+\sin\phi_1\cos\phi_2}{\sin\phi_2}=p_0.$$

The numerator is $\sin(\phi_1+\phi_2)=\sin\psi$. Hence

$$p_1=p_0\frac{\sin\phi_2}{\sin\psi},\qquad
p_2=p_0\frac{\sin\phi_1}{\sin\psi}.$$

Since $\mathbf p=m\mathbf v$, the central result is $Q=p_1p_2\cos\psi/m$. Inserting the momenta and $p_0^2=2mE_0$ yields

$$Q=2E_0\,\frac{\sin\phi_1\sin\phi_2\cos\psi}{\sin^2\psi}. \tag{11}$$

The formula is unchanged if the labels 1 and 2 are exchanged. This is useful for equal particles, since one need not know which was the projectile. It requires $\sin\psi\ne0$; for collinear products the directions do not determine how momentum is shared.

### A collision followed in time

The conservation laws say nothing about which $\theta$ occurs. For that we need a force and an impact parameter, the distance by which the incoming straight line would miss the target's centre. As an illustration, let two atoms of atomic number 14 repel through the Ziegler–Biersack–Littmark (ZBL) potential, a Coulomb repulsion between nuclei reduced by an average screening function for the electrons. Newton's equations were integrated numerically for both particles with an impact parameter of 0.010 nm.

For the elastic collision the potential $V(r)$ is the same on the way in and out. For the inelastic one, the outgoing potential is

$$V_{\text{out}}(r)=V(r)+Q\,g(r),$$

where $r$ is the separation and $g$ rises smoothly from zero at closest approach to one at large distance. The particles must climb an additional energy step $Q$ as they separate. This represents the energy cost of excitation; it does not predict whether excitation happens. The force still acts equally and oppositely along the line joining the particles.

Both runs approach to 0.0206 nm, since their incoming motion is the same. The elastic run ends with $\phi_1=46.753^\circ$ and $\phi_2=43.247^\circ$, whose sum is $90.000^\circ$. The inelastic run ends with $\phi_1=46.019^\circ$, $\phi_2=42.810^\circ$ and $\psi=88.829^\circ$. Equation (11) then gives

$$Q=2(10000\ \text{eV})\,
\frac{\sin46.019^\circ\,\sin42.810^\circ\,\cos88.829^\circ}{\sin^2 88.829^\circ}
\simeq200\ \text{eV}.$$

The energy put into the outgoing step is recovered from the two directions and the known beam energy.

The precision needed is considerable. Near equal sharing and for small loss, (11) reduces to $Q\simeq E_0\delta$, with $\delta$ in radians. An error of $0.1^\circ$, or 0.00175 radian, in the opening angle therefore changes the inferred loss by about 17 eV in this example.

### A different isotope

The result is sensitive to the assumption of equal masses. Let the projectile have mass $m_1$ and the target $m_2$. Squaring momentum conservation gives

$$p_0^2=p_1^2+p_2^2+2\mathbf p_1\cdot\mathbf p_2.$$

Energy conservation is

$$\frac{p_0^2}{2m_1}=\frac{p_1^2}{2m_1}+\frac{p_2^2}{2m_2}+Q,$$

or, after multiplication by $2m_1$,

$$p_0^2=p_1^2+\frac{m_1}{m_2}p_2^2+2m_1Q.$$

Equating the two expressions for $p_0^2$ and cancelling $p_1^2$,

$$2\mathbf p_1\cdot\mathbf p_2=
\left(\frac{m_1}{m_2}-1\right)p_2^2+2m_1Q.$$

With $p_2^2=2m_2E_2$, this becomes

$$\mathbf p_1\cdot\mathbf p_2=(m_1-m_2)E_2+m_1Q.$$

Finally, $p_1p_2=2\sqrt{m_1m_2E_1E_2}$, so

$$\cos\psi=\frac{(m_1-m_2)E_2+m_1Q}{2\sqrt{m_1m_2E_1E_2}}. \tag{12}$$

A heavier target opens the elastic fork beyond a right angle, and a lighter one closes it. An angle below $90^\circ$ is therefore not by itself proof of excitation.

For a 28 u projectile and a 29 u target at $\theta=90^\circ$, the elastic angle is $91.01^\circ$. With $Q=200$ eV it is $89.86^\circ$. The extra mass unit has hidden most of the deficit. Someone who assumed equal masses would see a deficit of $0.14^\circ$ and infer, from $Q\simeq E_0\delta$, a loss of roughly 25 eV instead of 200 eV.

### A target that is already moving

Suppose the masses are equal but the target initially has velocity $\mathbf u$. Momentum and energy conservation become

$$\mathbf v_0+\mathbf u=\mathbf v_1+\mathbf v_2,\qquad
v_0^2+u^2=v_1^2+v_2^2+\frac{2Q}{m}.$$

Squaring the first equation adds $2\mathbf v_0\cdot\mathbf u$ on the left and $2\mathbf v_1\cdot\mathbf v_2$ on the right. Subtracting the second then gives

$$m\mathbf v_1\cdot\mathbf v_2=Q+m\mathbf v_0\cdot\mathbf u. \tag{13}$$

Motion along the beam imitates absorption; motion against it imitates energy release. Although thermal energies are small, the correction contains the product of the thermal speed and the large beam speed.

For a rough vibrational quantum of 40 meV at 300 K, a harmonic oscillator has a mean kinetic energy of 15.4 meV along one axis, including zero-point motion. If $E_u$ denotes this energy, the typical correction is

$$m v_0u=2\sqrt{E_0E_u}=2\sqrt{10000\times0.0154}\ \text{eV}\simeq25\ \text{eV}.$$

Near equal sharing, division by $2\sqrt{E_1E_2}=9800$ eV gives 0.0025 radian, or about $0.15^\circ$. This is a spread between collisions, about one eighth of the deficit due to $Q$. Since $\mathbf u$ points forwards and backwards equally often, its first-order effect averages to zero over many collisions.

### Fast particles

At relativistic speeds even an elastic equal-mass collision has an opening angle below $90^\circ$. Equal sharing shows this simply. Measure energy in units of $mc^2$ and momentum in units of $mc$, and let $\gamma$ be the projectile's initial total energy. Its squared momentum is $\gamma^2-1$. Each final particle has total energy $(\gamma+1)/2$ and forward momentum equal to half the initial momentum. Its squared forward and sideways momenta are therefore

$$p_\parallel^2=\frac{\gamma^2-1}{4},\qquad
p_\perp^2=\frac{(\gamma+1)^2}{4}-1-\frac{\gamma^2-1}{4}
=\frac{\gamma-1}{2}.$$

The sideways momenta are opposite, so

$$\cos\psi=\frac{p_\parallel^2-p_\perp^2}{p_\parallel^2+p_\perp^2}
=\frac{(\gamma+1)-2}{(\gamma+1)+2}
=\frac{\gamma-1}{\gamma+3}.$$

Here a common factor $(\gamma-1)/4$ has been cancelled. In the example the resulting deficit is about $5\times10^{-6}$ degrees, far too small to matter.

### The real case: silicon implanted into silicon

The chosen mass, atomic number and energy lie in the regime of silicon ions implanted into silicon, a process used to make the surface layer amorphous. The loss of 200 eV is a round value on the rough scale of exciting the $L$ shell of silicon, not a prediction for this encounter; the $K$ shell needs about nine times as much. Natural silicon is mostly the 28 u isotope, with a few per cent each of 29 u and 30 u, so selecting the beam isotope does not make every target mass equal. The solid also breaks the assumption that the particles are isolated after the collision. In the ZBL model, a 4900 eV atom passing one stationary neighbour at 0.12 nm is turned by about $0.7^\circ$, more than half of the $1.17^\circ$ signal. Further encounters add further deflections. The fork belongs to the individual collision and cannot simply be read from particles that have travelled through the crystal.

Two other effects are smaller near equal sharing, except where a path grazes a binding barrier. If an excited atom emits an electron carrying the whole 200 eV, comparing the electron's momentum with the atom's gives a sideways kick of at most

$$\sqrt{\frac{m_eQ}{mE_1}}\ \text{radian}\simeq0.05^\circ,$$

where $m_e$ is the electron mass. A rough lattice binding energy of 15 eV is only 0.3 per cent of the recoil energy. It cannot simply be added to $Q$, because the lattice takes up momentum as well as energy. A pull straight back along the path slows the atom without turning it. A flat barrier crossed at $45^\circ$ would turn it by about $0.09^\circ$, opening or closing the fork according to the barrier's orientation; a path closer to the barrier's surface would be turned more, by about $0.5^\circ$ at $80^\circ$ from the normal and by nearly as much as the whole signal at $85^\circ$. The projectile crosses 0.1 nm in 0.38 fs, while the assumed vibration takes 103 fs, so the lattice has little time to respond during the close encounter. Binding cannot be neglected for the glancing collisions in the last two rows of the table, however short the encounter. The same barrier crossed at $45^\circ$ would turn the 75 eV recoil by about $7^\circ$, as much as the deficit itself. Even at $\theta=30^\circ$ it would turn the 657 eV recoil by about $0.7^\circ$, more than a quarter of the deficit. A recoil of 1.8 eV is below the binding energy, so the target atom cannot leave its site as a free particle.

Near equal sharing, the two directions can therefore serve as a measure of $Q$ when the beam energy is known, the two masses are equal, the particles undergo a single collision, the effect of binding is negligible, and both the angular resolution and the thermal spread are well below the expected deficit. Near a collinear encounter a large deficit is not enough: one path then lies so close to the beam that a small error in its direction changes the inferred loss strongly. The numerical output gives the remaining values for the example.

## Calculated quantities

```
Beam energy E0 = 10.0 keV
Excitation energy Q = 200 eV
Mass = 28 u, atomic number = 14
Beam speed = 0.2625 nm/fs
Largest possible Q = 5000 eV
Velocity factor f = 0.97980
Equal sharing (theta = 90 deg):
  energy of each particle = 4900.0 eV
  m v1.v2 = 200.00 eV
  cos psi = 0.020408
  psi = 88.831 deg
  deficit from 90 deg = 1.169 deg
  small-Q estimate of deficit = 1.146 deg
Fixed Q: theta (deg), E1 (eV), E2 (eV), psi (deg)
   150    657.36   9142.64   87.662
    90   4900.00   4900.00   88.831
    60   7349.49   2450.51   88.650
    30   9142.64    657.36   87.662
    10   9724.55     75.45   83.296
     1   9798.23      1.77   40.530
Trajectory impact parameter = 0.010 nm
Elastic trajectory:
  closest distance = 0.0206 nm
  theta = 93.505 deg
  phi1 = 46.753 deg, phi2 = 43.247 deg
  psi = 90.000 deg
  E1 = 4694.3 eV, E2 = 5305.7 eV
  Q recovered from angles = 0.0 eV
Inelastic trajectory:
  closest distance = 0.0206 nm
  theta = 93.276 deg
  phi1 = 46.019 deg, phi2 = 42.810 deg
  psi = 88.829 deg
  E1 = 4620.0 eV, E2 = 5180.0 eV
  Q recovered from angles = 200.0 eV
Neglected effects, near equal sharing:
  29 u target, elastic: psi = 91.005 deg
  29 u target, with Q: psi = 89.856 deg
  temperature = 300 K, quantum = 40 meV
  target kinetic energy per axis = 15.4 meV
  rms thermal shift of psi = 0.145 deg
  neighbour passed at 0.12 nm: deflection = 0.694 deg
  electron of energy Q: kick up to 0.051 deg
  binding 15 eV / recoil energy = 0.0031
  time to cross 0.1 nm = 0.38 fs
  vibration period = 103 fs
  relativistic deficit = 5.5e-06 deg
```
